**Half absorption by a free-standing conducting sheet**

The absorbed fraction of a normally incident wave is A = 4 Re x/|2 + x|², where x = Z₀G, Z₀ is the impedance of vacuum and G is the sheet conductance. In the thin-sheet limit A is at most 1/2, reached at a sheet resistance of Z₀/2 = 188.4 ohm. The program solves Maxwell's matching conditions at both faces of a slab and asserts that r, t and A agree with the sheet formulas for real and complex x. It also asserts the position and height of the maximum, the response to even and odd two-sided light, the bound for a semi-infinite substrate, and the quadratic scaling of the small finite-thickness excess. For the example film, the Joule heat integrated through the thickness is asserted to equal the power missing from the outgoing waves. The output gives an optimum thickness of 36.8 nm for a conductivity of 1442 S/cm, with an absorbed fraction of 0.4999 at 0.004 eV. An upper estimate of the surface effects raises the sheet resistance to about 211 ohm but leaves the absorbed fraction at 0.498. At 0.5 eV the same film absorbs 0.110, and removing carrier inertia from the model restores 0.498.

## Verification by program

```python
"""
Result under test: a free-standing, electrically thin conducting sheet absorbs
    A = 4 Re(x) / |2 + x|^2 <= 1/2   of a normally incident wave,
with equality at sheet resistance Z0/2 (near 188 ohm).
Symbols: x = Z0*G, G = sheet conductance = conductivity * thickness,
Z0 = impedance of vacuum, r and t = reflected and transmitted amplitudes,
k = vacuum wavenumber, time factor exp(-i w t).
Independent road: Maxwell matching at both faces of a slab of finite thickness.
SI units inside the program; printed units are given with each number.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

Z0 = const.mu_0 * const.c
e, hbar, eps0 = const.e, const.hbar, const.epsilon_0


def slab(kd, eps, n1=1.0, n2=1.0):
    """Solve the four boundary conditions; return r, t, absorbed part, inner waves."""
    N = np.sqrt(complex(eps))
    p = np.exp(1j * N * kd)
    matrix = np.array([[1, -1, -1, 0],
                       [-n1, -N, N, 0],
                       [0, p, 1 / p, -1],
                       [0, N * p, -N / p, -n2]], dtype=complex)
    r, a, b, t = np.linalg.solve(matrix, np.array([-1, -n1, 0, 0], dtype=complex))
    return r, t, 1 - abs(r)**2 - n2 / n1 * abs(t)**2, (N, a, b)


def thin(x, kd=1e-5, n1=1.0, n2=1.0):
    """Slab whose conductivity times thickness gives the chosen x."""
    return slab(kd, 1 + 1j * x / kd, n1, n2)


def sheet_absorption(x, n1=1.0, n2=1.0):
    return 4 * n1 * np.real(x) / abs(n1 + n2 + x)**2


# Sheet amplitudes and absorption against the slab, real and complex conductance
for x in (0.3, 2.0, 7.0, 1.0 + 1.5j, 2.0 - 3.0j, 0.2 + 4.0j):
    r, t, A, _ = thin(x)
    assert abs(t - 2 / (2 + x)) < 1e-4 and abs(r + x / (2 + x)) < 1e-4
    assert abs(A - sheet_absorption(x)) < 1e-4
    assert abs(A - (1 - abs(r + t)**2) / 2) < 1e-4
    assert A < 0.5 + 1e-6

# Position and height of the maximum, found from the slab alone
best = minimize_scalar(lambda u: -thin(np.exp(u))[2], bounds=(-3, 4),
                       method="bounded", options={"xatol": 1e-9})
R_found, A_found = Z0 / np.exp(best.x), -best.fun
R_opt = 2 * np.pi * const.alpha * hbar / e**2      # 2 pi / c in atomic units
assert abs(R_found / R_opt - 1) < 1e-3 and abs(A_found - 0.5) < 1e-6
assert abs(R_opt / (Z0 / 2) - 1) < 1e-8

# Even and odd two-sided illumination of the optimum sheet
r, t, _, _ = thin(2.0)
A_even, A_odd = 1 - abs(r + t)**2, 1 - abs(r - t)**2
assert abs(A_even - 1) < 1e-6 and abs(A_odd) < 1e-3

# Finite thickness: the excess over one half vanishes as (k d)^2
excess1 = thin(2.0, 0.02)[2] - 0.5
excess2 = thin(2.0, 0.01)[2] - 0.5
assert excess2 > 0 and abs(excess1 / excess2 - 4) < 0.05
excess_coefficient = excess2 / 0.01**2

# Width of the maximum and its symmetry under R -> R_opt^2 / R
x_low = brentq(lambda x: thin(x)[2] - 0.45, 0.1, 2.0)
x_high = brentq(lambda x: thin(x)[2] - 0.45, 2.0, 20.0)
R_high, R_low = Z0 / x_low, Z0 / x_high
assert abs(R_low * R_high / R_opt**2 - 1) < 1e-3

# Semi-infinite substrate on one side: maximum n1/(n1+n2) at x = n1+n2
n_sub = 2.0
substrate = []
for n1, n2 in ((1.0, n_sub), (n_sub, 1.0)):
    m = minimize_scalar(lambda u: -thin(np.exp(u), 1e-5, n1, n2)[2],
                        bounds=(-3, 4), method="bounded", options={"xatol": 1e-9})
    assert abs(-m.fun - n1 / (n1 + n2)) < 1e-4
    assert abs(np.exp(m.x) / (n1 + n2) - 1) < 1e-2
    assert abs(thin(2.0, 1e-5, n1, n2)[2] - sheet_absorption(2.0, n1, n2)) < 1e-4
    substrate.append((-m.fun, Z0 / np.exp(m.x)))

# Worked example: round parameters of a degenerate transparent conducting oxide
density, mobility, mass_ratio = 3e26, 30e-4, 0.3
photon_eV, temperature = 0.004, 300.0
eps_static, eps_optical, bending = 9.0, 4.0, 0.5
mass = mass_ratio * const.m_e
sigma = density * e * mobility
tau = mobility * mass / e
d = 1 / (sigma * R_opt)
omega = photon_eV * e / hbar
k = omega / const.c


def film(thickness, energy_eV, eps_lattice, factor=1.0, relaxation=tau):
    """Drude film in vacuum, with carrier inertia and lattice polarization."""
    w = energy_eV * e / hbar
    s = factor * sigma / (1 - 1j * w * relaxation)
    return slab(w / const.c * thickness, eps_lattice + 1j * s / (eps0 * w))


r, t, A_film, (N, a, b) = film(d, photon_eV, eps_static)
sigma_ac = sigma / (1 - 1j * omega * tau)
x_ac = Z0 * d * (sigma_ac - 1j * omega * eps0 * (eps_static - 1))
assert abs(A_film - sheet_absorption(x_ac)) < 5e-5


def local_loss(z):
    field = a * np.exp(1j * N * k * z) + b * np.exp(-1j * N * k * z)
    return Z0 * d * sigma_ac.real * abs(field)**2


joule = quad(lambda s: local_loss(s * d), 0, 1)[0]
assert abs(joule - A_film) < 1e-8
decay_length = 1 / (k * N.imag)
assert d < 0.1 * decay_length and k * d < 0.01

# Full depletion assumed at both faces (upper estimate); width checked by integrating the charge
width = np.sqrt(2 * eps_static * eps0 * bending / (e * density))
drop = quad(lambda s: e * density * s * width**2 / (eps_static * eps0), 0, 1)[0]
assert abs(drop - bending) < 1e-9
f_depleted = 1 - 2 * width / d

# Diffuse surface scattering: average over directions and depth against 1 - 3l/8d
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
E_fermi = (hbar * k_fermi)**2 / (2 * mass)
free_path = hbar * k_fermi / mass * tau
grid = (np.arange(1500) + 0.5) / 1500
cosine, depth = grid[:, None], grid[None, :]
f_surface = np.mean(1.5 * (1 - cosine**2)
                    * (1 - np.exp(-depth * d / (free_path * cosine))))
assert abs(f_surface - (1 - 3 * free_path / (8 * d))) < 1e-4
f_both = f_depleted * f_surface
A_both = film(d, photon_eV, eps_static, f_both)[2]
assert 0.49 < A_both < 0.5

# Near infrared: same dc resistance, with and without carrier inertia
ir_eV = 0.5
A_ir = film(d, ir_eV, eps_optical)[2]
A_ir_no_inertia = film(d, ir_eV, eps_optical, relaxation=0.0)[2]
assert A_ir < 0.25 and A_ir_no_inertia > 0.48

print(f"Vacuum impedance Z0: {Z0:.3f} ohm")
print(f"Optimum sheet conductance: {1/(2*np.pi*const.alpha):.4f} e^2/hbar")
print(f"Optimum sheet resistance, formula: {R_opt:.3f} ohm")
print(f"Optimum sheet resistance, slab search: {R_found:.2f} ohm")
print(f"Largest absorbed fraction, slab search: {A_found:.6f}")
print(f"Even two-sided wave, absorbed fraction: {A_even:.4f}")
print(f"Odd two-sided wave, absorbed fraction: {abs(A_odd):.4f}")
print(f"Excess over 1/2 divided by (k d)^2 at x=2: {excess_coefficient:.3f}")
print(f"A above 0.45 for R_s from {R_low:.1f} to {R_high:.1f} ohm")
print(f"Carrier density: {density*1e-6:.1e} cm^-3")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Effective mass: {mass_ratio:.1f} electron masses")
print(f"Photon energy: {photon_eV:.3f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Lattice permittivity, static: {eps_static:.0f}")
print(f"Lattice permittivity, optical: {eps_optical:.0f}")
print(f"dc conductivity: {sigma/100:.0f} S/cm")
print(f"Thickness for optimum resistance: {d*1e9:.2f} nm")
print("Films at the photon energy above (full slab):")
for thickness in (10e-9, d, 100e-9):
    rr, tt, aa, _ = film(thickness, photon_eV, eps_static)
    print(f"  d={thickness*1e9:.1f} nm: R_s={1/(sigma*thickness):.1f} ohm, "
          f"refl={abs(rr)**2:.4f}, trans={abs(tt)**2:.4f}, abs={aa:.4f}")
print(f"Absorbed fraction, optimum film: {A_film:.6f}")
print(f"Joule loss integrated through it: {joule:.6f}")
print(f"Relaxation time: {tau*1e15:.2f} fs")
print(f"omega*tau: {omega*tau:.4f}")
print(f"Photon energy where omega*tau = 1: {hbar/tau/e:.3f} eV")
print(f"k*d: {k*d:.2e}")
print(f"Lattice part of x, magnitude: {k*d*(eps_static-1):.4f}")
print(f"Field decay length in film: {decay_length*1e9:.0f} nm")
print(f"Fermi energy: {E_fermi/e:.3f} eV")
print(f"Fermi energy / kT: {E_fermi/(const.k*temperature):.1f}")
print(f"Assumed surface band bending: {bending:.1f} eV")
print(f"Depleted width per face, upper estimate: {width*1e9:.2f} nm")
print(f"R_s rise from depletion, upper estimate: {100*(1/f_depleted-1):.1f} %")
print(f"Mean free path: {free_path*1e9:.2f} nm")
print(f"R_s rise from diffuse surfaces: {100*(1/f_surface-1):.1f} %")
print(f"R_s with both surface effects, upper estimate: {R_opt/f_both:.1f} ohm")
print(f"Absorbed fraction with both: {A_both:.4f}")
print(f"Semi-infinite substrate, index: {n_sub:.1f}")
print(f"Lit from vacuum: max {substrate[0][0]:.4f} at {substrate[0][1]:.1f} ohm")
print(f"Lit from substrate: max {substrate[1][0]:.4f} at {substrate[1][1]:.1f} ohm")
print(f"Near-infrared photon energy: {ir_eV:.1f} eV")
print(f"Absorbed fraction there: {A_ir:.4f}")
print(f"Same without carrier inertia: {A_ir_no_inertia:.4f}")
print("OK")
```

It prints:

```
Vacuum impedance Z0: 376.730 ohm
Optimum sheet conductance: 21.8100 e^2/hbar
Optimum sheet resistance, formula: 188.365 ohm
Optimum sheet resistance, slab search: 188.37 ohm
Largest absorbed fraction, slab search: 0.500000
Even two-sided wave, absorbed fraction: 1.0000
Odd two-sided wave, absorbed fraction: 0.0000
Excess over 1/2 divided by (k d)^2 at x=2: 0.153
A above 0.45 for R_s from 97.9 to 362.6 ohm
Carrier density: 3.0e+20 cm^-3
Mobility: 30 cm2/Vs
Effective mass: 0.3 electron masses
Photon energy: 0.004 eV
Temperature: 300 K
Lattice permittivity, static: 9
Lattice permittivity, optical: 4
dc conductivity: 1442 S/cm
Thickness for optimum resistance: 36.82 nm
Films at the photon energy above (full slab):
  d=10.0 nm: R_s=693.5 ohm, refl=0.0456, trans=0.6187, abs=0.3358
  d=36.8 nm: R_s=188.4 ohm, refl=0.2499, trans=0.2502, abs=0.4999
  d=100.0 nm: R_s=69.4 ohm, refl=0.5341, trans=0.0725, abs=0.3934
Absorbed fraction, optimum film: 0.499903
Joule loss integrated through it: 0.499903
Relaxation time: 5.12 fs
omega*tau: 0.0311
Photon energy where omega*tau = 1: 0.129 eV
k*d: 7.46e-04
Lattice part of x, magnitude: 0.0060
Field decay length in film: 1330 nm
Fermi energy: 0.545 eV
Fermi energy / kT: 21.1
Assumed surface band bending: 0.5 eV
Depleted width per face, upper estimate: 1.29 nm
R_s rise from depletion, upper estimate: 7.5 %
Mean free path: 4.09 nm
R_s rise from diffuse surfaces: 4.3 %
R_s with both surface effects, upper estimate: 211.3 ohm
Absorbed fraction with both: 0.4982
Semi-infinite substrate, index: 2.0
Lit from vacuum: max 0.3333 at 125.6 ohm
Lit from substrate: max 0.6667 at 125.6 ohm
Near-infrared photon energy: 0.5 eV
Absorbed fraction there: 0.1097
Same without carrier inertia: 0.4978
OK
```
